# Bohr Energy Straggling and Its Proportionality to Electron Areal Density: a program that tests the result

```python
# Bohr energy straggling of a fast ion from independent Coulomb collisions.
# Result under test: variance = 4 pi k^2 (M/(M+m))^2 N_e,
#   k = Z1 e^2/(4 pi eps0), M ion mass, m electron mass,
#   N_e target electrons per unit area; no dependence on ion speed v.
# T is the energy given to one electron, b the impact parameter.
# Example: protons crossing an oxygen gas cell, with neglected effects sized.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from pyscf import gto, scf

rng = np.random.default_rng(12345)
gauss = np.polynomial.legendre.leggauss


# ---------- Newtonian two-body collisions, units with k = 1 ----------
def recoil_energy(b, M, m, v, sign):
    """Energy of a target initially at rest; sign=-1 attraction, +1 repulsion."""
    mu = M * m / (M + m)
    far = 2e4 / (mu * v**2)

    def rates(t, s):
        x, y, vx, vy, px, py = s
        r3 = (x * x + y * y)**1.5
        fx, fy = sign * x / r3, sign * y / r3
        return [vx, vy, fx / mu, fy / mu, -fx, -fy]

    run = solve_ivp(rates, (0, 2 * far / v), [-far, b, v, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert run.success
    return (run.y[4, -1]**2 + run.y[5, -1]**2) / (2 * m)


# The finite starting distance limits these comparisons to about 1e-4.
for sign in (-1, 1):
    M, m, v = 3.0, 1.0, 1.0
    mu = M * m / (M + m)
    b0 = 1 / (mu * v**2)
    top = 2 * mu**2 * v**2 / m
    for ratio in (0.5, 2.0, 8.0):
        b = ratio * b0
        T = recoil_energy(b, M, m, v, sign)
        assert abs(T * (1 + ratio**2) / top - 1) < 1e-3
        area_above = 2 * np.pi / (m * v**2) * (1 / T - 1 / top)
        assert abs(area_above / (np.pi * b**2) - 1) < 1e-3


def trajectory_second_moment(M, m, v, sign):
    mu = M * m / (M + m)
    b0 = 1 / (mu * v**2)
    x, w = gauss(8)
    total = 0.0
    for angle, weight in zip((x + 1) * np.pi / 4, w * np.pi / 4):
        b = b0 * np.tan(angle)
        db = b0 / np.cos(angle)**2
        total += weight * 2 * np.pi * b * db * recoil_energy(b, M, m, v, sign)**2
    return total


moment_ratios = []
for M, m, v, sign in ((3, 1, 1, -1), (3, 1, 2, -1), (1, 16, 1, 1)):
    formula = 4 * np.pi * (M / (M + m))**2
    moment_ratios.append(trajectory_second_moment(M, m, v, sign) / formula)
assert max(abs(r - 1) for r in moment_ratios) < 1e-3

# ---------- fixed number of electrons placed at random in a disc ----------
# Lengths in b0, energies in T_max; disc radius 10.
disc_r2 = 100.0
for number in (314, 628):
    losses = np.concatenate([
        (1 / (1 + disc_r2 * rng.random((2000, number)))).sum(axis=1)
        for _ in range(10)])
    area = np.pi * disc_r2
    first = np.pi * np.log(1 + disc_r2)
    second = np.pi * disc_r2 / (1 + disc_r2)
    expected = number / area * (second - first**2 / area)
    assert abs(losses.var() / expected - 1) < 0.05  # sampling error near 1%

# ---------- example, SI units ----------
eV, me, Mp = const.e, const.m_e, const.m_p
energy_eV, pressure_torr, temp_K, length_m = 5e6, 100.0, 300.0, 0.10
Z2, excitation_eV, bond_m = 8, 100.0, 0.12e-9
k = const.e**2 / (4 * np.pi * const.epsilon_0)
molecules = pressure_torr * const.torr / (const.k * temp_K) * length_m
atoms = 2 * molecules
Ne = Z2 * atoms
v2 = 2 * energy_eV * eV / Mp
mv2 = me * v2 / eV
mu = me * Mp / (me + Mp)
Tmax = 2 * mu**2 * v2 / me / eV
b0 = k / (mu * v2)
coefficient = 4 * np.pi * k**2
bohr_var = coefficient * Ne / eV**2
variance = bohr_var * (Mp / (Mp + me))**2
omega = np.sqrt(variance)
skew = Tmax / (2 * omega)

# ---------- simulated collision sequences for three areal densities ----------
T0 = 20.0  # eV; softer collisions carry about T0/Tmax of the variance
simulated = []
for scale in (0.5, 1.0, 2.0):
    strength = 2 * np.pi * k**2 * scale * Ne / (mv2 * eV**2)
    span = 1 / T0 - 1 / Tmax
    sums, hard_sq, all_sq, hard_count = [], 0.0, 0.0, 0
    for _ in range(10):
        counts = rng.poisson(strength * span, 2000)
        assert counts.min() > 0
        T = 1 / (1 / T0 - rng.random(counts.sum()) * span)
        starts = np.r_[0, np.cumsum(counts)[:-1]]
        sums.append(np.add.reduceat(T, starts))
        hard = T[T > Tmax / 10]
        hard_sq += (hard**2).sum()
        all_sq += (T**2).sum()
        hard_count += hard.size
    loss = np.concatenate(sums)
    sim_var = loss.var()
    sim_skew = ((loss - loss.mean())**3).mean() / sim_var**1.5
    simulated.append((scale, sim_var, sim_skew, hard_sq / all_sq,
                      hard_count / loss.size))
    assert abs(sim_var / (scale * variance) - 1) < 0.05
    assert abs(sim_skew - skew / np.sqrt(scale)) < 0.15
    assert abs(hard_sq / all_sq - 0.9) < 0.01


# ---------- effect of electron motion, electrons treated as free ----------
# The cut-off qmin is the only trace of binding, which is too crude for 1s:
# for a hydrogen-like 1s electron with the oxygen 1s kinetic energy this gives
# about +22 %, the first Born approximation with bound states about +3 %.
def motion_factor(speed_ratio, qmin):
    """Second moment over 4 pi k^2 for isotropic electron velocities.
    Heavy ion; v = m = 1; qmin is the least momentum transfer."""
    cosines, wc = gauss(32)
    x, w = gauss(40)
    phi = 2 * np.pi * np.arange(12) / 12
    total = 0.0
    for c, weight in zip(cosines, wc / 2):
        u = speed_ratio * np.array([np.sqrt(1 - c * c), 0, c])
        g = u - np.array([0, 0, 1.0])
        speed = np.linalg.norm(g)
        unit = g / speed
        side = np.array([unit[2], 0, -unit[0]])
        width = np.log(2 * speed / qmin)
        q = qmin * np.exp(width * (x + 1) / 2)
        half = np.arcsin(np.minimum(q / (2 * speed), 1))
        across = (np.cos(phi)[:, None] * side
                  + np.sin(phi)[:, None] * np.array([0, 1.0, 0]))
        after = speed * (np.cos(2 * half)[:, None, None] * unit
                         + np.sin(2 * half)[:, None, None] * across)
        after = after + np.array([0, 0, 1.0])
        gain = 0.5 * ((after**2).sum(axis=2) - u @ u)
        mean_sq = (gain**2).mean(axis=1)
        total += weight * speed * np.sum(
            w * width / 2 * 8 * np.pi / speed**2 * mean_sq / q**2)
    return total / (4 * np.pi)


def motion_formula(speed_ratio, qmin):
    return 1 + 2 / 3 * speed_ratio**2 * (np.log(2 / qmin) - 1.5)


for ratio, qmin in ((0.1, 0.01), (0.1, 0.001), (0.05, 0.01)):
    direct = motion_factor(ratio, qmin) - 1
    assert abs(direct / (motion_formula(ratio, qmin) - 1) - 1) < 0.05

mol = gto.M(atom="O 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
hartree = const.physical_constants["Hartree energy in eV"][0]
orbitals = np.hstack([mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)])
binding = -np.hstack([mf.mo_energy[s][mf.mo_occ[s] > 0] for s in (0, 1)]) * hartree
kinetic = np.einsum("pi,pq,qi->i", orbitals, mol.intor("int1e_kin"),
                    orbitals) * hartree
assert abs(kinetic.sum() / (-mf.e_tot * hartree) - 1) < 3e-3  # virial theorem
ratios = np.sqrt(2 * kinetic / mv2)
motion_direct = np.mean([motion_factor(r, B / mv2)
                         for r, B in zip(ratios, binding)]) - 1
motion_short = np.mean(motion_formula(ratios, binding / mv2)) - 1
core = binding > 200


# ---------- slowing down inside the gas ----------
def stopping(E):
    """Mean loss in eV per metre."""
    electron_mv2 = 2 * E * me / Mp
    return (coefficient / eV**2 * Ne / length_m / electron_mv2
            * np.log(2 * electron_mv2 / excitation_eV))


def exit_energy(E, path):
    run = solve_ivp(lambda x, y: [-stopping(y[0])], (0, path), [E],
                    rtol=1e-10, atol=1e-6)
    return run.y[0, -1]


mean_loss = energy_eV - exit_energy(energy_eV, length_m)
x, w = gauss(6)
growth = 0.0
for depth, weight in zip((x + 1) * length_m / 2, w / 2):
    here = exit_energy(energy_eV, depth)
    rest = length_m - depth
    response = (exit_energy(here + 1e3, rest) - exit_energy(here - 1e3, rest)) / 2e3
    growth += weight * response**2
slope = (stopping(energy_eV + 1e3) - stopping(energy_eV - 1e3)) / 2e3
assert growth > 1 and abs(growth - (1 - slope * length_m)) < 0.005

# ---------- electrons sharing an atom or a molecule ----------
bohr = const.physical_constants["Bohr radius"][0]
xr, wr = gauss(36)
low, high = np.log(1e-4), np.log(15.0)
radius = np.exp(low + (high - low) * (xr + 1) / 2)
wradius = wr * (high - low) / 2 * radius
z = np.r_[-radius, radius]
wz = np.r_[wradius, wradius]
phi = 2 * np.pi * np.arange(12) / 12
R, P, Z = np.meshgrid(radius, phi, z, indexing="ij")
points = np.stack([R * np.cos(P), R * np.sin(P), Z], axis=-1).reshape(-1, 3)
overlap = 0.0
for shift in range(3):  # beam along each of three perpendicular axes
    coords = np.ascontiguousarray(np.roll(points, shift, axis=1))
    density = (mol.eval_gto("GTOval_sph", coords) @ orbitals)**2
    column = np.einsum("apzi,z->api", density.reshape(R.shape + (8,)), wz)
    ring = wradius * radius * 2 * np.pi / phi.size
    assert abs(np.einsum("a,api->", ring, column) - 8) < 0.04
    pair = np.einsum("a,api,apj->ij", ring, column, column)
    overlap += (pair.sum() - np.trace(pair)) / 3
loss_per_electron = mean_loss / Ne
per_electron_var = coefficient / eV**2
atom_share = loss_per_electron**2 * overlap / bohr**2 / (Z2 * per_electron_var)
# Random bond directions: projected separation has density 1/(2 pi R^2) at zero.
cosine = rng.uniform(-1, 1, 2_000_000)
near_axis = np.mean(1 - cosine**2 < 0.1**2) / (np.pi * 0.1**2)
assert abs(near_axis * 2 * np.pi - 1) < 0.06
molecule_share = ((Z2 * loss_per_electron)**2 / (np.pi * bond_m**2)
                  / (2 * Z2 * per_electron_var))

# ---------- relativistic kinematics and nuclear recoil ----------
beta2 = v2 / const.c**2
gamma2 = 1 / (1 - beta2)
# Energies in units of the nonrelativistic maximum 2 m v^2.
relativistic = quad(lambda T: 1 - beta2 * T / gamma2, 0, gamma2)[0]
assert abs(relativistic - gamma2 * (1 - beta2 / 2)) < 1e-10
M2 = 16 * const.atomic_mass
nuclear_share = Z2 * (Mp / (Mp + M2))**2 / (Mp / (Mp + me))**2
nuclear_top = 4 * Mp * M2 / (Mp + M2)**2 * energy_eV
nuclear_events = (atoms * 2 * np.pi * (Z2 * k)**2 / (M2 * v2 * eV)
                  * (1 / 1e3 - 1 / nuclear_top))

# ---------- printed results ----------
print("Trajectory/formula second moments:",
      " ".join(f"{r:.5f}" for r in moment_ratios))
print(f"Proton energy: {energy_eV/1e6:.1f} MeV")
print(f"Gas pressure: {pressure_torr:.0f} Torr")
print(f"Gas temperature: {temp_K:.0f} K")
print(f"Cell length: {length_m*100:.0f} cm")
print(f"Oxygen atoms per area: {atoms/1e4:.4e} cm^-2")
print(f"Electrons per area N_e: {Ne/1e4:.4e} cm^-2")
print(f"Proton speed, nonrelativistic: {np.sqrt(v2):.4e} m/s")
print(f"m v^2 for an electron: {mv2/1e3:.3f} keV")
print(f"Largest transfer T_max: {Tmax/1e3:.3f} keV")
print(f"Collision length b0: {b0*1e12:.4f} pm")
print(f"Coefficient 4 pi k^2: {coefficient:.4e} J^2 m^2")
print(f"Coefficient 4 pi k^2: {coefficient/eV**2*1e4:.4e} eV^2 cm^2")
print(f"Finite-mass factor minus 1: {variance/bohr_var-1:.3e}")
print(f"Variance: {variance/1e6:.2f} keV^2")
print(f"Standard deviation Omega: {omega/1e3:.3f} keV")
print(f"Standard deviation Omega: {omega*eV:.4e} J")
print(f"Predicted skewness: {skew:.3f}")
print(f"Simulation lower transfer limit: {T0:.0f} eV")
for scale, var, sk, share, count in simulated:
    print(f"Simulation at {scale:.1f} N_e: variance {var/1e6:.2f} keV^2,"
          f" skewness {sk:.3f}")
print(f"Simulated variance share above T_max/10: {simulated[1][3]:.3f}")
print(f"Simulated collisions above T_max/10 per ion: {simulated[1][4]:.2f}")
print(f"O atom UHF/cc-pVTZ energy: {mf.e_tot:.5f} hartree")
print(f"Mean 1s kinetic energy: {kinetic[core].mean():.1f} eV")
print(f"Mean 1s orbital binding: {binding[core].mean():.1f} eV")
print(f"Mean n=2 kinetic energy: {kinetic[~core].mean():.1f} eV")
print(f"Mean n=2 orbital binding: {binding[~core].mean():.1f} eV")
print(f"Orbital motion, free-electron overestimate, direct quadrature: {100*motion_direct:+.1f} %")
print(f"Orbital motion, free-electron overestimate, short formula: {100*motion_short:+.1f} %")
print(f"Rough mean excitation energy: {excitation_eV:.0f} eV")
print(f"Estimated mean energy loss: {mean_loss/1e3:.1f} keV")
print(f"Mean loss / initial energy: {100*mean_loss/energy_eV:.2f} %")
print(f"Variance change from slowing down: {100*(growth-1):+.2f} %")
print(f"Variance change, shared atom, overestimate from equal loss per electron: {100*atom_share:+.2f} %")
print(f"Rough O-O distance: {bond_m*1e9:.2f} nm")
print(f"Variance change, shared molecule: {100*molecule_share:+.2f} %")
print(f"Variance change, relativity, beta from nonrelativistic speed: {100*(relativistic-1):+.2f} %")
print(f"Variance change, nuclear recoils if the force were purely Coulomb: {100*nuclear_share:+.2f} %")
print(f"Nuclear recoils above 1 keV per ion: {nuclear_events:.2e}")
print("verified")
```

Running it gives:

```
Trajectory/formula second moments: 1.00010 1.00010 0.99990
Proton energy: 5.0 MeV
Gas pressure: 100 Torr
Gas temperature: 300 K
Cell length: 10 cm
Oxygen atoms per area: 6.4377e+19 cm^-2
Electrons per area N_e: 5.1501e+20 cm^-2
Proton speed, nonrelativistic: 3.0950e+07 m/s
m v^2 for an electron: 5.446 keV
Largest transfer T_max: 10.880 keV
Collision length b0: 0.2645 pm
Coefficient 4 pi k^2: 6.6886e-55 J^2 m^2
Coefficient 4 pi k^2: 2.6056e-13 eV^2 cm^2
Finite-mass factor minus 1: -1.088e-03
Variance: 134.05 keV^2
Standard deviation Omega: 11.578 keV
Standard deviation Omega: 1.8550e-15 J
Predicted skewness: 0.470
Simulation lower transfer limit: 20 eV
Simulation at 0.5 N_e: variance 66.98 keV^2, skewness 0.674
Simulation at 1.0 N_e: variance 135.16 keV^2, skewness 0.495
Simulation at 2.0 N_e: variance 265.64 keV^2, skewness 0.326
Simulated variance share above T_max/10: 0.901
Simulated collisions above T_max/10 per ion: 10.16
O atom UHF/cc-pVTZ energy: -74.81176 hartree
Mean 1s kinetic energy: 794.9 eV
Mean 1s orbital binding: 562.3 eV
Mean n=2 kinetic energy: 74.4 eV
Mean n=2 orbital binding: 22.8 eV
Orbital motion, free-electron overestimate, direct quadrature: +13.0 %
Orbital motion, free-electron overestimate, short formula: +13.5 %
Rough mean excitation energy: 100 eV
Estimated mean energy loss: 116.6 keV
Mean loss / initial energy: 2.33 %
Variance change from slowing down: +1.89 %
Variance change, shared atom, overestimate from equal loss per electron: +2.19 %
Rough O-O distance: 0.12 nm
Variance change, shared molecule: +0.17 %
Variance change, relativity, beta from nonrelativistic speed: +0.54 %
Variance change, nuclear recoils if the force were purely Coulomb: +2.81 %
Nuclear recoils above 1 keV per ion: 3.38e-03
verified
```
